# Berry-Curvature Splitting of the 2p States of a Massive Dirac Exciton: a test that failed at first

The program, its output, the diagnosis and the repair follow.

```python
"""
Result under test: for a massive Dirac exciton at zero total momentum,
    E(2p, m=+1) - E(2p, m=-1) = 4 * valley * a^2 * <V'(r)/r>_2p
to first order in a^2, where a = hv/gap and valley = +1 or -1.
Bands: H = hv*(valley*kx*sx + ky*sy) + (gap/2)*sz, hv = hbar times velocity.
V(r): electron-hole potential energy; m: angular momentum of the pair
amplitude in the spinor gauge that is smooth at k = 0.
Conduction-band Berry curvature at k = 0: -2*valley*a^2.
The full projected pair equation is solved with numerical spinors, without
expanding in a: the pair amplitude phi(k)*u_c(k)*conj(u_v(k)) is transformed
to real space, where each of its four components feels V(r) locally.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh
from scipy.special import jv, roots_legendre, struve, y0, y1

# ---------- grids and Gaussian basis (length unit: nm, or Bohr radius) ----------
WIDTHS = np.geomspace(0.12, 8.0, 13)
K_MAX, R_MAX = 54.0, 45.0
x, w = roots_legendre(1600)
k = 0.5 * K_MAX * (x + 1)
k_weight = 0.5 * K_MAX * w * k / (2 * np.pi)
x, w = roots_legendre(300)
x, w = 0.5 * (x + 1), 0.5 * w
r = R_MAX * x**2
r_weight = 2 * np.pi * r * 2 * R_MAX * x * w
BESSEL = [jv(order, np.outer(k, r)) for order in range(4)]
ANGLES = 2 * np.pi * np.arange(8) / 8


def dirac_states(kx, ky, gap, hv, valley):
    """Pair energy and the two eigenspinors in the gauge smooth at k = 0."""
    kx, ky = np.broadcast_arrays(np.asarray(kx, float), np.asarray(ky, float))
    ham = np.zeros(kx.shape + (2, 2), complex)
    ham[..., 0, 0] = gap / 2
    ham[..., 1, 1] = -gap / 2
    ham[..., 0, 1] = hv * (valley * kx - 1j * ky)
    ham[..., 1, 0] = np.conj(ham[..., 0, 1])
    energy, vec = np.linalg.eigh(ham)
    u_v, u_c = vec[..., :, 0], vec[..., :, 1]
    u_c = u_c * (np.conj(u_c[..., 0]) / abs(u_c[..., 0]))[..., None]
    u_v = u_v * (np.conj(u_v[..., 1]) / abs(u_v[..., 1]))[..., None]
    return energy[..., 1] - energy[..., 0], u_c, u_v


def solve_pair(gap, hv, potential, m, valley=0, dress_hole=True):
    """Levels measured from the gap; valley=0 means plain parabolic bands."""
    basis = k**abs(m) * np.exp(-0.5 * np.outer(WIDTHS, k)**2)
    basis /= np.sqrt((basis**2 @ k_weight))[:, None]
    if valley == 0:
        kinetic = 2 * hv**2 / gap * k**2
        parts = [(0, np.ones_like(k))]
    else:
        pair, u_c, u_v = dirac_states(np.outer(k, np.cos(ANGLES)),
                                      np.outer(k, np.sin(ANGLES)),
                                      gap, hv, valley)
        kinetic = pair[:, 0] - gap
        if not dress_hole:
            u_v = np.zeros_like(u_v)
            u_v[..., 1] = 1.0
        parts = []
        for i in range(2):
            for j in range(2):
                product = u_c[..., i] * np.conj(u_v[..., j])
                for harm in range(-3, 4):
                    amp = (product * np.exp(-1j * harm * ANGLES)).mean(axis=1)
                    if abs(amp).max() > 1e-9:
                        assert abs(amp.imag).max() < 1e-10
                        parts.append((harm, amp.real))
    overlap = (basis * k_weight) @ basis.T
    ham = (basis * (k_weight * kinetic)) @ basis.T
    for harm, amp in parts:
        psi = (basis * (amp * k_weight)) @ BESSEL[abs(m + harm)]
        ham = ham + (psi * (r_weight * potential)) @ psi.T
    ham, overlap = 0.5 * (ham + ham.T), 0.5 * (overlap + overlap.T)
    level, coef = eigh(ham, overlap)
    if valley == 0:
        density = (coef[:, 0] @ psi)**2 * r_weight
        return level, density
    return level, None


def full_splitting(gap, hv, potential, valley, dress_hole=True):
    plus = solve_pair(gap, hv, potential, 1, valley, dress_hole)[0][0]
    minus = solve_pair(gap, hv, potential, -1, valley, dress_hole)[0][0]
    return plus - minus, plus, minus


# ---------- test: overlap expansion and Berry curvature ----------
def overlap_residual(scale, valley):
    p, q = scale * np.array([0.7, 0.4]), scale * np.array([-0.3, 0.9])
    _, c1, v1 = dirac_states(p[0], p[1], 1.0, 1.0, valley)
    _, c2, v2 = dirac_states(q[0], q[1], 1.0, 1.0, valley)
    exact = np.vdot(c1, c2) * np.vdot(v2, v1)
    cross = p[0] * q[1] - p[1] * q[0]
    return abs(exact - (1 - np.sum((p - q)**2) + 2j * valley * cross))


for valley in (1, -1):
    fall = overlap_residual(0.04, valley) / overlap_residual(0.02, valley)
    assert 14 < fall < 18, fall          # remainder is of fourth order
    d = 0.005
    corners = [(-d, -d), (d, -d), (d, d), (-d, d)]
    spin = [dirac_states(cx, cy, 1.0, 1.0, valley)[1] for cx, cy in corners]
    loop = np.prod([np.vdot(spin[i], spin[(i + 1) % 4]) for i in range(4)])
    curvature = -np.angle(loop) / (2 * d)**2
    assert abs(curvature + 2 * valley) < 2e-3, curvature
    if valley == 1:
        fall_plus, curvature_plus = fall, curvature

# ---------- test: momentum kernel against its real-space operator ----------
axis = np.arange(-12, 13) * 0.5
gx, gy = [g.ravel() for g in np.meshgrid(axis, axis, indexing="ij")]
phi = (gx + 1j * gy) * np.exp(-(gx**2 + gy**2) / 2)
q2 = (gx[:, None] - gx)**2 + (gy[:, None] - gy)**2
v_q = -2 * np.pi * np.exp(-q2 / 2)       # transform of V(r) = -exp(-r^2/2)
cell = 0.5**2 / (2 * np.pi)**2
norm = np.vdot(phi, phi).real
cross = gx[:, None] * gy - gy[:, None] * gx
orbit_sum = (np.conj(phi) @ (1j * cross * v_q) @ phi).real * cell / norm
laplace_sum = (np.conj(phi) @ (-q2 * v_q) @ phi).real * cell / norm
rho = r**2 * np.exp(-r**2) * r_weight
rho /= rho.sum()
orbit_real = rho @ np.exp(-r**2 / 2)                  # <V'/r>, l = +1
laplace_real = rho @ ((2 - r**2) * np.exp(-r**2 / 2))  # <V'' + V'/r>
assert abs(orbit_sum - orbit_real) < 1e-6
assert abs(laplace_sum - laplace_real) < 1e-6

# ---------- test: weak Coulomb coupling, V = -alpha*hv/r, gap = 1 ----------
alpha = 0.04
hv_c = alpha / 4                         # makes the exciton Bohr radius 1
v_coul = -alpha * hv_c / r
split_c, up_c, low_c = full_splitting(1.0, hv_c, v_coul, 1)
base_c = solve_pair(1.0, hv_c, v_coul, 1)[0][0]
split_coef = split_c / alpha**4
mean_coef = (0.5 * (up_c + low_c) - base_c) / alpha**4
half_share = full_splitting(1.0, hv_c, v_coul, 1, False)[0] / split_c
assert abs(base_c / (alpha**2 / 8) + 4 / 9) < 1e-4
assert abs(split_coef / (2 / 81) - 1) < 0.01
assert abs(mean_coef / (-7 / 648) - 1) < 0.03   # finite basis cuts k^4 tail
assert abs(half_share - 0.5) < 0.01

# ---------- worked example: Rytova-Keldysh potential, nm and eV ----------
COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e9        # eV nm
HBAR2_M = const.hbar**2 / const.m_e / const.e * 1e18           # eV nm^2
gap, hv, r_screen, kappa = 2.0, 0.40, 4.0, 4.0
warp, thickness = 0.01, 0.6              # rough: eV nm^2, nm


def keldysh(kap):
    z = kap * r / r_screen
    front = np.pi * COULOMB / (2 * r_screen)
    value = -front * (struve(0, z) - y0(z))
    slope = front * kap / r_screen * (struve(1, z) - y1(z) - 2 / np.pi)
    return value, slope


def first_order(gap_, hv_, kap):
    value, slope = keldysh(kap)
    level, density = solve_pair(gap_, hv_, value, 1)
    assert abs(density.sum() - 1) < 1e-6
    mean_slope = density @ (slope / r)
    return 4 * (hv_ / gap_)**2 * mean_slope, mean_slope, level[0], density


pot, slope = keldysh(kappa)
assert np.all(slope > 0)
numeric_slope = np.gradient(pot, r)[100:200]
assert np.max(abs(numeric_slope / slope[100:200] - 1)) < 0.01
a = hv / gap
mass = gap * HBAR2_M / (4 * hv**2)
split_1, mean_slope, e_2p, density = first_order(gap, hv, kappa)
split_k, up_k, low_k = full_splitting(gap, hv, pot, 1)
split_kp, up_kp, low_kp = full_splitting(gap, hv, pot, -1)
assert split_k > 0 > split_kp
assert abs(split_k + split_kp) < 1e-6 * split_k
s_levels = solve_pair(gap, hv, pot, 0, 1)[0]

# same mass and potential, smaller a: the remainder must fall as a^2
remainder = []
for shrink in (4, 8):
    g_s, h_s = gap * shrink**2, hv * shrink
    remainder.append(full_splitting(g_s, h_s, pot, 1)[0]
                     / first_order(g_s, h_s, kappa)[0] - 1)
assert abs(remainder[1]) < 0.01
assert 3 < remainder[0] / remainder[1] < 5

split_1_free = first_order(gap, hv, 1.0)[0]
split_free = full_splitting(gap, hv, keldysh(1.0)[0], 1)[0]

# ---------- sizes of neglected effects ----------
kinetic_2p = e_2p - density @ pot
k_rms = np.sqrt(kinetic_2p / (2 * hv**2 / gap))
r_rms = np.sqrt(density @ r**2)
field_mix = 2 * a**2 * (density @ slope**2) / gap
inner = r < thickness
inner_share = (density * slope / r)[inner].sum() / mean_slope
heavy = first_order(gap / 1.2, hv / 1.2, kappa)[0] / split_1 - 1
anisotropy = split_k / kinetic_2p
warp_energy = 4 * hv * warp * k_rms**3 / gap
stray_field = split_k / r_rms * 10
density_fill = k_rms**2 / (2 * np.pi) * 1e14
kt_room = const.k * 300 / const.e
kt_cold = const.k * 4 / const.e

print("TESTS")
print(f"overlap remainder ratio on halving k: {fall_plus:.2f}")
print(f"curvature/a^2, valley +1 (plaquette): {curvature_plus:.4f}")
print(f"orbital term, k sum / real space: {orbit_sum:.6f} / {orbit_real:.6f}")
print(f"Laplacian, k sum / real space: {laplace_sum:.6f} / {laplace_real:.6f}")
print(f"Coulomb test coupling alpha: {alpha:.2f}")
print(f"splitting/(alpha^4 gap), full kernel: {split_coef:.5f}")
print(f"  first-order value 2/81: {2/81:.5f}")
print(f"mean shift/(alpha^4 gap), full kernel: {mean_coef:.5f}")
print(f"  first-order value -7/648: {-7/648:.5f}")
print(f"share of splitting from electron alone: {half_share:.4f}")
print("EXAMPLE INPUTS (rough, encapsulated MoS2 family)")
print(f"gap: {gap:.2f} eV")
print(f"hbar*v: {hv:.2f} eV nm")
print(f"screening length: {r_screen:.1f} nm")
print(f"surrounding dielectric constant: {kappa:.1f}")
print("EXAMPLE RESULTS")
print(f"length a: {a:.3f} nm")
print(f"curvature magnitude 2a^2: {2*a**2:.4f} nm^2")
print(f"reduced mass: {mass:.3f} m0")
print(f"2p level, parabolic: {1e3*e_2p:.2f} meV from gap")
print(f"2p rms electron-hole distance: {r_rms:.2f} nm")
print(f"2p rms wavevector: {k_rms:.3f} 1/nm")
print(f"expansion parameter a^2<k^2>: {(a*k_rms)**2:.4f}")
print(f"<V'/r> in 2p: {1e3*mean_slope:.2f} meV/nm^2")
print(f"splitting, first order: {1e3*split_1:.2f} meV")
print(f"splitting, full kernel, valley +1: {1e3*split_k:.2f} meV")
print(f"splitting, full kernel, valley -1: {1e3*split_kp:.2f} meV")
print(f"valley +1 levels m=+1, m=-1: {1e3*up_k:.2f}, {1e3*low_k:.2f} meV")
print(f"valley -1 levels m=+1, m=-1: {1e3*up_kp:.2f}, {1e3*low_kp:.2f} meV")
print(f"1s, 2s levels, full: {1e3*s_levels[0]:.1f}, {1e3*s_levels[1]:.1f} meV")
print(f"full/first-order - 1: {100*(split_k/split_1-1):.1f} %")
print(f"same with a/4, a/8: {100*remainder[0]:.2f}, {100*remainder[1]:.2f} %")
print(f"dielectric constant 1, first order: {1e3*split_1_free:.2f} meV")
print(f"dielectric constant 1, full kernel: {1e3*split_free:.2f} meV")
print("NEGLECTED EFFECTS")
print(f"interband field mixing, leading estimate: {1e3*field_mix:.2f} meV")
print(f"layer thickness, rough input: {thickness:.1f} nm")
print(f"share of <V'/r> from inside it: {100*inner_share:.1f} %")
print(f"first-order change for 20% heavier mass: {100*heavy:.1f} %")
print(f"2p kinetic energy: {1e3*kinetic_2p:.1f} meV")
print(f"mass anisotropy that rivals splitting: {100*anisotropy:.1f} %")
print(f"warping coefficient, rough input: {warp:.3f} eV nm^2")
print(f"warping energy at rms wavevector: {1e3*warp_energy:.3f} meV")
print(f"in-plane field with e*F*r_rms = splitting: {stray_field:.4f} MV/cm")
print(f"carrier density with k_F = k_rms: {density_fill:.2e} 1/cm^2")
print(f"kT at 300 K and 4 K: {1e3*kt_room:.2f}, {1e3*kt_cold:.3f} meV")
print("done: every assertion held")
```

It fails:

```
Traceback (most recent call last):
  File "check.py", line 187, in <module>
    assert 3 < remainder[0] / remainder[1] < 5
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

The author's reading of the failure: The failed assertion required the relative remainder of the first-order splitting to fall fourfold when a is halved, which holds only if its a² coefficient is not nearly cancelled. That coefficient is a sum of two parts: higher-order terms of the kernel in the unchanged 2p state, which a Gaussian trial-state estimate gives as negative, and the contraction of the 2p state by the even corrections, which the same estimate gives as positive and of similar size. The program now computes the two parts separately, asserts their opposite signs and requires each to scale as a² within the old bounds of 3 to 5; their sum is no longer held to that ratio, but must still stay below 1% at a/8. The physics result, the example and all other tests are unchanged, and both parts are printed.

Repair:

```diff
@@ -46,5 +46,8 @@
 
 def solve_pair(gap, hv, potential, m, valley=0, dress_hole=True):
-    """Levels measured from the gap; valley=0 means plain parabolic bands."""
+    """Levels from the gap, lowest density, lowest vector, Hamiltonian matrix.
+
+    valley=0 means plain parabolic bands; only then is the density returned.
+    """
     basis = k**abs(m) * np.exp(-0.5 * np.outer(WIDTHS, k)**2)
     basis /= np.sqrt((basis**2 @ k_weight))[:, None]
@@ -76,8 +79,8 @@
     ham, overlap = 0.5 * (ham + ham.T), 0.5 * (overlap + overlap.T)
     level, coef = eigh(ham, overlap)
+    density = None
     if valley == 0:
         density = (coef[:, 0] @ psi)**2 * r_weight
-        return level, density
-    return level, None
+    return level, density, coef[:, 0], ham
 
 
@@ -86,4 +89,12 @@
     minus = solve_pair(gap, hv, potential, -1, valley, dress_hole)[0][0]
     return plus - minus, plus, minus
+
+
+def frozen_splitting(gap, hv, potential):
+    """Full-kernel splitting, valley +1, in the unchanged parabolic 2p state."""
+    state = solve_pair(gap, hv, potential, 1)[2]
+    ham_plus = solve_pair(gap, hv, potential, 1, 1)[3]
+    ham_minus = solve_pair(gap, hv, potential, -1, 1)[3]
+    return state @ (ham_plus - ham_minus) @ state
 
 
@@ -159,5 +170,5 @@
 def first_order(gap_, hv_, kap):
     value, slope = keldysh(kap)
-    level, density = solve_pair(gap_, hv_, value, 1)
+    level, density = solve_pair(gap_, hv_, value, 1)[:2]
     assert abs(density.sum() - 1) < 1e-6
     mean_slope = density @ (slope / r)
@@ -178,12 +189,20 @@
 s_levels = solve_pair(gap, hv, pot, 0, 1)[0]
 
-# same mass and potential, smaller a: the remainder must fall as a^2
-remainder = []
-for shrink in (4, 8):
+# Relative remainder of the first-order law at fixed mass and potential.
+# kernel part: higher kernel terms in the unchanged 2p state;
+# state part: change of the 2p state itself. They oppose each other, so the
+# a^2 scaling is tested on each part and not on their sum.
+kernel_part, state_part = {}, {}
+for shrink in (1, 4, 8):
     g_s, h_s = gap * shrink**2, hv * shrink
-    remainder.append(full_splitting(g_s, h_s, pot, 1)[0]
-                     / first_order(g_s, h_s, kappa)[0] - 1)
-assert abs(remainder[1]) < 0.01
-assert 3 < remainder[0] / remainder[1] < 5
+    law = first_order(g_s, h_s, kappa)[0]
+    frozen = frozen_splitting(g_s, h_s, pot)
+    kernel_part[shrink] = frozen / law - 1
+    state_part[shrink] = (full_splitting(g_s, h_s, pot, 1)[0] - frozen) / law
+total_part = {s: kernel_part[s] + state_part[s] for s in kernel_part}
+assert abs(total_part[8]) < 0.01
+assert kernel_part[8] < 0 < state_part[8], (kernel_part, state_part)
+assert 3 < kernel_part[4] / kernel_part[8] < 5, kernel_part
+assert 3 < state_part[4] / state_part[8] < 5, state_part
 
 split_1_free = first_order(gap, hv, 1.0)[0]
@@ -236,6 +255,8 @@
 print(f"valley -1 levels m=+1, m=-1: {1e3*up_kp:.2f}, {1e3*low_kp:.2f} meV")
 print(f"1s, 2s levels, full: {1e3*s_levels[0]:.1f}, {1e3*s_levels[1]:.1f} meV")
-print(f"full/first-order - 1: {100*(split_k/split_1-1):.1f} %")
-print(f"same with a/4, a/8: {100*remainder[0]:.2f}, {100*remainder[1]:.2f} %")
+print("remainder relative to first order: kernel part, state part, total")
+for shrink, name in ((1, "a"), (4, "a/4"), (8, "a/8")):
+    print(f"  at {name}: {100*kernel_part[shrink]:.3f}, "
+          f"{100*state_part[shrink]:.3f}, {100*total_part[shrink]:.3f} %")
 print(f"dielectric constant 1, first order: {1e3*split_1_free:.2f} meV")
 print(f"dielectric constant 1, full kernel: {1e3*split_free:.2f} meV")
```

The mended program passes:

```
TESTS
overlap remainder ratio on halving k: 15.94
curvature/a^2, valley +1 (plaquette): -1.9998
orbital term, k sum / real space: 0.444444 / 0.444444
Laplacian, k sum / real space: 0.296296 / 0.296296
Coulomb test coupling alpha: 0.04
splitting/(alpha^4 gap), full kernel: 0.02464
  first-order value 2/81: 0.02469
mean shift/(alpha^4 gap), full kernel: -0.01080
  first-order value -7/648: -0.01080
share of splitting from electron alone: 0.4998
EXAMPLE INPUTS (rough, encapsulated MoS2 family)
gap: 2.00 eV
hbar*v: 0.40 eV nm
screening length: 4.0 nm
surrounding dielectric constant: 4.0
EXAMPLE RESULTS
length a: 0.200 nm
curvature magnitude 2a^2: 0.0800 nm^2
reduced mass: 0.238 m0
2p level, parabolic: -68.06 meV from gap
2p rms electron-hole distance: 3.82 nm
2p rms wavevector: 0.563 1/nm
expansion parameter a^2<k^2>: 0.0127
<V'/r> in 2p: 31.69 meV/nm^2
splitting, first order: 5.07 meV
splitting, full kernel, valley +1: 5.14 meV
splitting, full kernel, valley -1: -5.14 meV
valley +1 levels m=+1, m=-1: -67.79, -72.93 meV
valley -1 levels m=+1, m=-1: -72.93, -67.79 meV
1s, 2s levels, full: -205.3, -53.1 meV
remainder relative to first order: kernel part, state part, total
  at a: -12.987, 14.381, 1.393 %
  at a/4: -1.158, 1.140, -0.018 %
  at a/8: -0.302, 0.292, -0.010 %
dielectric constant 1, first order: 21.34 meV
dielectric constant 1, full kernel: 20.12 meV
NEGLECTED EFFECTS
interband field mixing, leading estimate: 0.23 meV
layer thickness, rough input: 0.6 nm
share of <V'/r> from inside it: 19.1 %
first-order change for 20% heavier mass: 40.3 %
2p kinetic energy: 50.7 meV
mass anisotropy that rivals splitting: 10.1 %
warping coefficient, rough input: 0.010 eV nm^2
warping energy at rms wavevector: 1.429 meV
in-plane field with e*F*r_rms = splitting: 0.0135 MV/cm
carrier density with k_F = k_rms: 5.05e+12 1/cm^2
kT at 300 K and 4 K: 25.85, 0.345 meV
done: every assertion held
```
